**Smith normal form and parity indicators for spinful, time-reversal-symmetric P-1**

The program obtains BS/AI = Z2 × Z2 × Z2 × Z4, where BS is the lattice of compatible symmetry data and AI is the sublattice generated by atomic limits. The indicators are ν_i, the number of odd-parity Kramers pairs on the plane k_i = π modulo 2, and z4, the number at all eight invariant momenta modulo 4. Atomic parities are computed from inversion acting on Bloch sums, and the program asserts that the Smith diagonal 1, 1, 1, 1, 1, 2, 2, 2, 4 agrees with the ratios of greatest common divisors of minors. It also asserts that the explicit indicators and the Smith classes match one to one over all 65,536 odd-pair vectors modulo 4. For two Kramers pairs, the output shows 112 data vectors with zero indicators that are not sums of atoms. In five phases of a four-band model and one eight-band model, the parity sums are asserted to agree with Wannier-centre flow on six planes. The eight-band model has ν = (0,0,0) and z4 = 2, with trivial flow on all six planes. The printed gaps compare a 16³ mesh with local minimization, in units of the hopping t.

## Check in Python

```python
"""Symmetry indicators of space group P-1 with spin-orbit coupling and time reversal.

Result under test: (compatible symmetry data)/(atomic limits) = Z2 x Z2 x Z2 x Z4,
with indicators nu_i = sum of n_odd over momenta with k_i = pi (mod 2) and
z4 = sum of n_odd over all eight invariant momenta (mod 4).
n_odd(k): number of odd-parity Kramers pairs at k; N: total number of Kramers pairs.
Invariant momenta are k = pi*(k1,k2,k3); inversion centres are w/2, w in {0,1}^3.
Model energies are in units of a hopping t.
"""
import itertools
import numpy as np
from scipy.optimize import minimize

TRIMS = np.array([(i & 1, (i >> 1) & 1, (i >> 2) & 1) for i in range(8)])
LABELS = ["".join(map(str, k)) for k in TRIMS]


def smith(matrix):
    """Return D, U, V with U @ matrix @ V = D, U and V unimodular."""
    a = np.array(matrix, dtype=np.int64)
    rows, cols = a.shape
    u, v = np.eye(rows, dtype=np.int64), np.eye(cols, dtype=np.int64)
    for t in range(min(rows, cols)):
        while True:
            block = np.abs(a[t:, t:])
            if not block.any():
                return a, u, v
            block = np.where(block == 0, np.iinfo(np.int64).max, block)
            i, j = np.unravel_index(np.argmin(block), block.shape)
            i, j = i + t, j + t
            a[[t, i]] = a[[i, t]]
            u[[t, i]] = u[[i, t]]
            a[:, [t, j]] = a[:, [j, t]]
            v[:, [t, j]] = v[:, [j, t]]
            for r in range(t + 1, rows):
                q = a[r, t] // a[t, t]
                a[r] -= q * a[t]
                u[r] -= q * u[t]
            for c in range(t + 1, cols):
                q = a[t, c] // a[t, t]
                a[:, c] -= q * a[:, t]
                v[:, c] -= q * v[:, t]
            if a[t + 1:, t].any() or a[t, t + 1:].any():
                continue
            bad = np.argwhere(a[t + 1:, t + 1:] % a[t, t])
            if len(bad) == 0:
                break
            r = bad[0][0] + t + 1
            a[t] += a[r]
            u[t] += u[r]
        if a[t, t] < 0:
            a[t] *= -1
            u[t] *= -1
    return a, u, v


def integer_inverse(matrix):
    inverse = np.rint(np.linalg.inv(matrix.astype(float))).astype(np.int64)
    assert np.array_equal(inverse @ matrix, np.eye(len(matrix), dtype=np.int64))
    return inverse


def atomic_data(offset, parity):
    """(n_even, n_odd) from inversion acting on Bloch sums of a 2x2x2 torus.

    Positions are counted in tenths of a lattice constant."""
    offset = np.array(offset)
    orbit = sorted({tuple(offset % 10), tuple(-offset % 10)})
    sites = [(o, cell) for o in range(len(orbit)) for cell in TRIMS]
    place = {tuple((np.array(orbit[o]) + 10 * cell) % 20): s
             for s, (o, cell) in enumerate(sites)}
    inversion = np.zeros((len(sites), len(sites)))
    for position, s in place.items():
        inversion[place[tuple(-np.array(position) % 20)], s] = parity
    odd = []
    for k in TRIMS:
        bloch = np.zeros((len(sites), len(orbit)))
        for s, (o, cell) in enumerate(sites):
            bloch[s, o] = (-1) ** int(k @ cell) / np.sqrt(8)
        eigenvalues = np.linalg.eigvalsh(bloch.T @ inversion @ bloch)
        assert np.allclose(np.abs(eigenvalues), 1)
        odd.append(int(np.sum(eigenvalues < 0)))
    odd = np.array(odd)
    return np.concatenate([len(orbit) - odd, odd])


def indicators(n_odd):
    n_odd = np.asarray(n_odd)
    return np.concatenate([(n_odd @ TRIMS) % 2,
                           n_odd.sum(axis=-1, keepdims=True) % 4], axis=-1)


# ---- compatibility-allowed lattice: equal number of pairs at all momenta ----
compat = np.zeros((7, 16), dtype=np.int64)
for row in range(7):
    compat[row, [row + 1, row + 9]] = 1
    compat[row, [0, 8]] = -1
d_c, u_c, v_c = smith(compat)
assert np.array_equal(u_c @ compat @ v_c, d_c)
rank_c = int(np.count_nonzero(np.diag(d_c)))
v_c_inverse = integer_inverse(v_c)
assert not (compat @ v_c[:, rank_c:]).any()
dim_bs = 16 - rank_c

# ---- atomic limits ----
atoms = {}
for w in TRIMS:
    for s in (0, 1):
        data = atomic_data(5 * w, (-1) ** s)
        assert np.array_equal(data[8:], (s + TRIMS @ w) % 2)
        atoms[("".join(map(str, w)), s)] = data
general = atomic_data((1, 2, 3), 1)
assert np.array_equal(general, atoms[("000", 0)] + atoms[("000", 1)])
atomic16 = np.array(list(atoms.values()) + [general]).T
assert not (compat @ atomic16).any()

# ---- Smith form of atomic limits inside the allowed lattice ----
coords = (v_c_inverse @ atomic16)[rank_c:]
d_a, u_a, v_a = smith(coords)
assert np.array_equal(u_a @ coords @ v_a, d_a)
integer_inverse(u_a)
integer_inverse(v_a)
factors = np.diag(d_a)
assert list(factors) == [1, 1, 1, 1, 1, 2, 2, 2, 4]
order = int(np.prod(factors))

# ---- independent road: greatest common divisors of minors, other coordinates ----
plain = np.vstack([atomic16[0, :16] + atomic16[8, :16], atomic16[8:, :16]])
divisors = []
for size in range(1, 10):
    columns = np.array(list(itertools.combinations(range(16), size)))
    common = 0
    for rows in itertools.combinations(range(9), size):
        minors = np.linalg.det(plain[list(rows)][:, columns].transpose(1, 0, 2).astype(float))
        assert np.max(np.abs(minors - np.rint(minors))) < 1e-6
        common = int(np.gcd(common, np.gcd.reduce(np.rint(minors).astype(np.int64))))
        if common == 1:
            break
    divisors.append(common)
ratios = [divisors[0]] + [divisors[i] // divisors[i - 1] for i in range(1, 9)]
assert ratios == list(factors)

# ---- monomial basis behind the proof ----
monomials = np.array([[int(np.all(k[S == 1] == 1)) for S in TRIMS] for k in TRIMS])
mobius = integer_inverse(monomials)
for w in TRIMS:
    coefficients = mobius @ ((TRIMS @ w) % 2)
    for S, c in zip(TRIMS, coefficients):
        inside = S.sum() > 0 and np.all(S <= w)
        assert c == ((-2) ** int(S.sum() - 1) if inside else 0)
scale = np.array([1 if S.sum() < 2 else 2 ** int(S.sum() - 1) for S in TRIMS])
assert not ((mobius @ atomic16[8:]) % scale[:, None]).any()
assert int(np.prod(scale)) == order

# ---- explicit indicators against Smith classes, all n_odd modulo 4 ----
all_n = np.array(list(itertools.product(range(4), repeat=8)))


def smith_class(n_odd, pairs):
    data = np.concatenate([pairs - n_odd, n_odd], axis=1).T
    return ((u_a @ (v_c_inverse @ data)[rank_c:]) % factors[:, None]).T


for k in range(8):  # 4*delta_k is atomic, so n_odd modulo 4 exhausts all classes
    assert not smith_class(4 * np.eye(8, dtype=np.int64)[k:k + 1], 0).any()
code_smith = smith_class(all_n, 3) @ (5 ** np.arange(9))
code_explicit = indicators(all_n) @ (5 ** np.arange(4))
n_smith = len(np.unique(code_smith))
n_explicit = len(np.unique(code_explicit))
n_joint = len(np.unique(code_smith * 1000 + code_explicit))
assert n_smith == n_explicit == n_joint == order
n_zero = int(np.sum(code_explicit == 0))

# ---- zero indicator versus true sums of atoms for one and two pairs ----
atom_odd = [tuple(int(x) for x in a[8:]) for a in atoms.values()]
one = np.array(list(itertools.product(range(2), repeat=8)))
one_class = indicators(one)
zero_one = {tuple(int(x) for x in n) for n in one[~one_class.any(axis=1)]}
assert zero_one == set(atom_odd)
assert not np.any((one_class[:, :3].sum(axis=1) == 0) & (one_class[:, 3] == 2))
two = np.array(list(itertools.product(range(3), repeat=8)))
two_class = indicators(two)
zero_two = {tuple(int(x) for x in n) for n in two[~two_class.any(axis=1)]}
sums_two = {tuple(x + y for x, y in zip(a, b)) for a in atom_odd for b in atom_odd}
assert sums_two <= zero_two
n_double = int(np.sum((two_class[:, :3].sum(axis=1) == 0) & (two_class[:, 3] == 2)))
fragile = np.array([2, 2, 0, 0, 0, 0, 0, 0])
assert tuple(fragile.tolist()) in zero_two - sums_two
combination = (atoms[("010", 1)] + atoms[("001", 1)] + atoms[("000", 0)]
               - atoms[("011", 0)])
assert np.array_equal(combination, np.concatenate([2 - fragile, fragile]))
delta = np.eye(8, dtype=np.int64)[0]
fourfold = sum(atoms[(x, 1)] for x in LABELS[1:]) - 3 * atoms[("000", 1)]
assert np.array_equal(fourfold, np.concatenate([4 - 4 * delta, 4 * delta]))
delta_order = next(j for j in range(1, 9) if not smith_class(j * delta[None, :], j).any())
assert delta_order == 4

# ---- lattice model: parities against Wannier-centre flow ----
I2 = np.eye(2)
X = np.array([[0, 1], [1, 0]], complex)
Y = np.array([[0, -1j], [1j, 0]])
Z = np.diag([1.0 + 0j, -1.0])
HOPPING = np.array([1.0, 2.0, 4.0])
VELOCITY = np.array([[1.0, 0.2, 0.1], [0.1, 0.9, 0.2], [0.2, 0.1, 1.1], [0.3, 0.2, 0.1]])
ODD_MATRICES = np.array([np.kron(X, X), np.kron(X, Y), np.kron(X, Z), np.kron(Y, I2)])
PARITY4 = np.kron(Z, I2)
MIX_EVEN, MIX_SPIN = 0.2, 0.15
MIXING = MIX_EVEN * np.kron(X, PARITY4) + MIX_SPIN * np.kron(Y, np.kron(I2, Z))
SECOND_VELOCITY_SCALE = 0.8


def four_band(k, mass, velocity_scale=1.0):
    m = mass - (1 - np.cos(k)) @ HOPPING
    d = velocity_scale * np.sin(k) @ VELOCITY.T
    return m[..., None, None] * PARITY4 + np.einsum("...i,iab->...ab", d, ODD_MATRICES)


def eight_band(k, mass):
    h = np.zeros(k.shape[:-1] + (8, 8), complex)
    h[..., :4, :4] = four_band(k, mass)
    h[..., 4:, 4:] = four_band(k, mass, SECOND_VELOCITY_SCALE)
    return h + MIXING


def direct_gap(model):
    axis = 2 * np.pi * np.arange(16) / 16
    mesh = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)

    def gap(k):
        e = np.linalg.eigvalsh(model(k))
        half = e.shape[-1] // 2
        return e[..., half] - e[..., half - 1]
    values = gap(mesh)
    starts = mesh[np.argsort(values)[:4]]
    refined = min(float(minimize(gap, s, method="Nelder-Mead").fun) for s in starts)
    return float(values.min()), min(refined, float(values.min()))


def odd_pairs(model):
    h = model(np.pi * TRIMS)
    half = h.shape[-1] // 2
    parity = np.kron(np.eye(half // 2), PARITY4)
    states = np.linalg.eigh(h)[1][..., :half]
    trace = np.einsum("kai,ab,kbi->k", states.conj(), parity, states).real
    pairs = (half - trace) / 4
    assert np.allclose(pairs, np.rint(pairs), atol=1e-8)
    return np.rint(pairs).astype(int)


def check_symmetry(model):
    k = np.random.default_rng(1).uniform(-np.pi, np.pi, (20, 3))
    h, h_minus = model(k), model(-k)
    copies = h.shape[-1] // 4
    parity = np.kron(np.eye(copies), PARITY4)
    reversal = np.kron(np.eye(2 * copies), 1j * Y)
    assert np.allclose(parity @ h @ parity, h_minus)
    assert np.allclose(reversal @ h.conj() @ reversal.conj().T, h_minus)
    energies = np.linalg.eigvalsh(h)
    assert np.allclose(energies[:, ::2], energies[:, 1::2])


def plane_z2(model, axis, value, n_loop=60, n_steps=60):
    """Parity of Wannier-centre crossings of the largest-gap line on half a plane."""
    a, b = [i for i in range(3) if i != axis]
    k = np.zeros((n_steps + 1, n_loop, 3))
    k[..., axis] = value
    k[..., a] = 2 * np.pi * np.arange(n_loop) / n_loop
    k[..., b] = np.linspace(0, np.pi, n_steps + 1)[:, None]
    h = model(k)
    half = h.shape[-1] // 2
    states = np.linalg.eigh(h)[1][..., :half]
    loop = np.broadcast_to(np.eye(half, dtype=complex), (n_steps + 1, half, half))
    for j in range(n_loop):
        loop = loop @ (states[:, j].conj().swapaxes(-1, -2) @ states[:, (j + 1) % n_loop])
    phases = np.sort(np.angle(np.linalg.eigvals(loop)) % (2 * np.pi), axis=1)
    gaps = np.diff(np.concatenate([phases, phases[:, :1] + 2 * np.pi], axis=1), axis=1)
    pick = np.argmax(gaps, axis=1)
    rows = np.arange(n_steps + 1)
    centres = (phases[rows, pick] + gaps[rows, pick] / 2) % (2 * np.pi)
    crossings = 0
    for s in range(n_steps):
        low, high = sorted((centres[s], centres[s + 1]))
        crossings += int(np.sum((phases[s + 1] > low) & (phases[s + 1] < high)))
    return crossings % 2


cases = [("one copy, m=%g" % m, (lambda k, m=m: four_band(k, m)))
         for m in (-1.0, 1.0, 3.0, 5.0, 7.0)]
cases.append(("two coupled copies, m=1", lambda k: eight_band(k, 1.0)))
results = []
for name, model in cases:
    check_symmetry(model)
    mesh_gap, gap = direct_gap(model)
    assert gap > 0.1
    n_odd = odd_pairs(model)
    index = indicators(n_odd)
    flow = [[plane_z2(model, i, v * np.pi) for v in (0, 1)] for i in range(3)]
    for i in range(3):
        for v in (0, 1):
            assert flow[i][v] == n_odd[TRIMS[:, i] == v].sum() % 2
        assert flow[i][1] == index[i]
        assert (flow[i][0] + flow[i][1]) % 2 == index[3] % 2
    results.append((name, mesh_gap, gap, n_odd, index, flow))
assert results[-1][4].tolist() == [0, 0, 0, 2]
displaced = [key for key, a in atoms.items() if np.array_equal(a[8:], results[4][3])]
assert len(displaced) == 1


def show(values):
    return " ".join(str(int(x)) for x in values)


print("Symmetry data: 16 integers; independent compatibility equations:", rank_c)
print("Smith diagonal of compatibility equations:", show(np.diag(d_c)))
print("Rank of allowed lattice BS:", dim_bs, "; rank of AI:", np.count_nonzero(factors))
print("Momentum order (k1k2k3, units of pi):", " ".join(LABELS))
for label in LABELS:
    print("n_odd of even atom at w =", label, ":", show(atoms[(label, 0)][8:]))
print("General position: N =", general[0] + general[8], ", n_odd =", show(general[8:]))
print("Smith diagonal of atomic limits in BS:", show(factors))
print("gcd of minors of size 1..9:", show(divisors))
print("Ratios of successive gcds:", show(ratios))
print("Order of BS/AI:", order)
print("n_odd vectors modulo 4 tested:", len(all_n), "; in zero class:", n_zero)
print("Smith classes, indicator values, joint pairs:", n_smith, n_explicit, n_joint)
print("Order of the class of one odd pair at 000:", delta_order)
print("N=1: vectors", len(one), "; zero class", len(zero_one), "; atomic", len(set(atom_odd)))
print("N=2: vectors", len(two), "; zero class", len(zero_two), "; sums of atoms", len(sums_two))
print("N=2: zero class but no sum of atoms:", len(zero_two - sums_two))
print("N=2: vectors with nu=(0,0,0), z4=2:", n_double)
print("Example of zero class, no sum of atoms: n_odd =", show(fragile))
print("Hoppings t_i (units of t):", HOPPING)
print("Velocity matrix rows (units of t):", VELOCITY.tolist())
print("Copy mixing, even and spin part (units of t):", MIX_EVEN, MIX_SPIN)
print("Velocity scale of second copy:", SECOND_VELOCITY_SCALE)
for name, mesh_gap, gap, n_odd, index, flow in results:
    print(f"{name}: direct gap {gap:.3f} t (16^3 mesh {mesh_gap:.3f} t)")
    print("   n_odd", show(n_odd), "; nu1 nu2 nu3 z4 =", show(index))
    print("   flow Z2 on planes k_i=0:", show(f[0] for f in flow),
          "; k_i=pi:", show(f[1] for f in flow))
print("m=7 phase equals atom at w =", displaced[0][0], "with parity", (-1) ** displaced[0][1])
print("tests ok")
```

Running it gives:

```
Symmetry data: 16 integers; independent compatibility equations: 7
Smith diagonal of compatibility equations: 1 1 1 1 1 1 1
Rank of allowed lattice BS: 9 ; rank of AI: 9
Momentum order (k1k2k3, units of pi): 000 100 010 110 001 101 011 111
n_odd of even atom at w = 000 : 0 0 0 0 0 0 0 0
n_odd of even atom at w = 100 : 0 1 0 1 0 1 0 1
n_odd of even atom at w = 010 : 0 0 1 1 0 0 1 1
n_odd of even atom at w = 110 : 0 1 1 0 0 1 1 0
n_odd of even atom at w = 001 : 0 0 0 0 1 1 1 1
n_odd of even atom at w = 101 : 0 1 0 1 1 0 1 0
n_odd of even atom at w = 011 : 0 0 1 1 1 1 0 0
n_odd of even atom at w = 111 : 0 1 1 0 1 0 0 1
General position: N = 2 , n_odd = 1 1 1 1 1 1 1 1
Smith diagonal of atomic limits in BS: 1 1 1 1 1 2 2 2 4
gcd of minors of size 1..9: 1 1 1 1 1 2 4 8 32
Ratios of successive gcds: 1 1 1 1 1 2 2 2 4
Order of BS/AI: 32
n_odd vectors modulo 4 tested: 65536 ; in zero class: 2048
Smith classes, indicator values, joint pairs: 32 32 32
Order of the class of one odd pair at 000: 4
N=1: vectors 256 ; zero class 16 ; atomic 16
N=2: vectors 6561 ; zero class 241 ; sums of atoms 129
N=2: zero class but no sum of atoms: 112
N=2: vectors with nu=(0,0,0), z4=2: 240
Example of zero class, no sum of atoms: n_odd = 2 2 0 0 0 0 0 0
Hoppings t_i (units of t): [1. 2. 4.]
Velocity matrix rows (units of t): [[1.0, 0.2, 0.1], [0.1, 0.9, 0.2], [0.2, 0.1, 1.1], [0.3, 0.2, 0.1]]
Copy mixing, even and spin part (units of t): 0.2 0.15
Velocity scale of second copy: 0.8
one copy, m=-1: direct gap 2.000 t (16^3 mesh 2.000 t)
   n_odd 0 0 0 0 0 0 0 0 ; nu1 nu2 nu3 z4 = 0 0 0 0
   flow Z2 on planes k_i=0: 0 0 0 ; k_i=pi: 0 0 0
one copy, m=1: direct gap 1.276 t (16^3 mesh 1.370 t)
   n_odd 1 0 0 0 0 0 0 0 ; nu1 nu2 nu3 z4 = 0 0 0 1
   flow Z2 on planes k_i=0: 1 1 1 ; k_i=pi: 0 0 0
one copy, m=3: direct gap 1.279 t (16^3 mesh 1.370 t)
   n_odd 1 1 0 0 0 0 0 0 ; nu1 nu2 nu3 z4 = 1 0 0 2
   flow Z2 on planes k_i=0: 1 0 0 ; k_i=pi: 1 0 0
one copy, m=5: direct gap 1.316 t (16^3 mesh 1.457 t)
   n_odd 1 1 1 0 0 0 0 0 ; nu1 nu2 nu3 z4 = 1 1 0 3
   flow Z2 on planes k_i=0: 0 0 1 ; k_i=pi: 1 1 0
one copy, m=7: direct gap 1.335 t (16^3 mesh 1.534 t)
   n_odd 1 1 1 1 0 0 0 0 ; nu1 nu2 nu3 z4 = 0 0 0 0
   flow Z2 on planes k_i=0: 0 0 0 ; k_i=pi: 0 0 0
two coupled copies, m=1: direct gap 0.895 t (16^3 mesh 0.989 t)
   n_odd 2 0 0 0 0 0 0 0 ; nu1 nu2 nu3 z4 = 0 0 0 2
   flow Z2 on planes k_i=0: 0 0 0 ; k_i=pi: 0 0 0
m=7 phase equals atom at w = 001 with parity -1
tests ok
```
